# Low-Frequency Noise from Tunnelling Oxide Traps in a Pixel Transistor

In a CMOS image sensor, the charge collected by a pixel changes the voltage on a small capacitance, and a source-follower transistor passes this change on to the readout circuit. Electrons that hop between the transistor's channel and defects in its gate oxide disturb the signal. This problem builds their noise spectrum from the random switching of single traps.

The model is as follows. The gate has width $W$, length $L$ and area $A=WL$. Depth $z$ is measured from the channel into an oxide of thickness $t_{\rm ox}$. Traps lie independently at random, with uniform density $N_T$ per unit volume and energy, between $z_1$ and $z_2$. Each holds zero or one electron, exchanged with the channel alone. Spectra are one-sided, so their integral over positive frequency $f$ is the variance; $\omega=2\pi f$. SI units are used in the formulas.

**(a) One trap. An empty trap captures at rate $c$ and a filled trap emits at rate $e$. Find the spectrum of its occupation $n(t)$, which is 0 or 1.**

**Solution.** The probability $P(t)$ that the trap is filled obeys

$$\frac{dP}{dt}=c(1-P)-eP=c-\frac{P}{\tau},\qquad \frac1\tau=c+e .$$

Its stationary value is $p=c\tau=c/(c+e)$. If the trap is filled at time zero, then $P(t)=p+(1-p)e^{-t/\tau}$. The product $n(0)n(t)$ is 1 when the trap is filled at both times and 0 otherwise, so

$$\langle n(0)n(t)\rangle-p^2=p\left[p+(1-p)e^{-t/\tau}\right]-p^2=p(1-p)e^{-t/\tau}.$$

A stationary covariance is even in time. The one-sided spectrum is therefore four times its cosine integral over positive times: one factor of two comes from negative times, the other from folding negative frequencies onto positive ones. With $\int_0^\infty e^{-t/\tau}\cos\omega t\,dt=\tau/(1+\omega^2\tau^2)$,

$$S_1(f)=\frac{4p(1-p)\tau}{1+\omega^2\tau^2}.$$

This is a Lorentzian, flat below $\omega=1/\tau$ and falling as $1/f^2$ above. The convention can be verified by integration:

$$\int_0^\infty S_1\,df=4p(1-p)\tau\,\frac{1}{2\pi\tau}\,\frac{\pi}{2}=p(1-p),$$

which is the variance of a variable equal to 1 with probability $p$.

**(b) Energy. The trap exchanges electrons elastically with channel states in equilibrium at temperature $T$. Find $p$ and $\tau$ for a trap at energy $E$, and sum the variance over energy.**

**Solution.** Let $F=1/(1+e^x)$, with $x=(E-E_F)/k_BT$. Capture needs an occupied channel state at energy $E$, and emission an empty one. Both use the same tunnelling matrix element, so

$$c=\gamma F,\qquad e=\gamma(1-F),\qquad p=F,\qquad \tau=\frac1\gamma .$$

The relaxation time does not depend on energy, apart from any dependence of $\gamma$ itself, which is neglected over a few $k_BT$. Spin degeneracy is left out here; part (h) returns to it.

Differentiation gives $dF/dx=-e^x/(1+e^x)^2=-F(1-F)$. Hence

$$\int_{-\infty}^{\infty}F(1-F)\,dE=k_BT\,[F(-\infty)-F(\infty)]=k_BT .$$

Traps far below $E_F$ stay filled and those far above stay empty; the noise comes from a layer a few $k_BT$ wide. The full value $k_BT$ assumes that the channel has states throughout this layer, as when $E_F$ lies several $k_BT$ above the band bottom. If traps fill a window of half-width $w$ about $E_F$, the same integral gives

$$k_BT\left[\frac1{1+e^{-w/k_BT}}-\frac1{1+e^{w/k_BT}}\right]=k_BT\tanh\frac{w}{2k_BT}.$$

**(c) Depth. The oxide barrier stands a height $\Phi$ above the electron's energy, and the effective mass in the oxide is $m^*$. How does $\tau$ depend on depth, and how are the relaxation times distributed?**

**Solution.** In a flat barrier the wave function satisfies $\psi''=\kappa^2\psi$ with $\kappa=\sqrt{2m^*\Phi}/\hbar$. The decaying solution is $\psi\propto e^{-\kappa z}$. For a compact trap the matrix element is proportional to $\psi(z)$, and the golden-rule rate to its square. With a depth-independent prefactor,

$$\tau(z)=\tau_0e^{z/\lambda},\qquad \lambda=\frac1{2\kappa}=\frac{\hbar}{2\sqrt{2m^*\Phi}} .$$

Taking the logarithm and differentiating gives $dz=\lambda\,d\tau/\tau$. Uniform depths thus mean a density of relaxation times proportional to $1/\tau$, with equal mean numbers of traps in equal intervals of $\ln\tau$.

The height $\Phi$ must be counted from the electron's energy. This was tested on the lowest state of a 2 nm well beside a 3.1 eV step, with mass $0.4\,m_e$ throughout, solved by finite differences. Its density decayed over 0.09058 nm on a 0.002 nm mesh, and over 0.09059 nm once the mesh error is removed. The formula gives 0.09059 nm when the confinement energy is subtracted from the step, and 0.08764 nm when it is not.

**(d) Sum the Lorentzians to find the spectrum $S_N$ of the total trapped-electron number, averaged over devices.**

**Solution.** The traps switch independently, so their cross-covariances vanish and their spectra add. The mean number of traps in $dE\,dz$ is $N_TA\,dE\,dz$. Therefore

$$S_N=N_TA\int dE\,F(1-F)\int_{z_1}^{z_2}dz\,\frac{4\tau}{1+\omega^2\tau^2}.$$

The energy integral is $k_BT$. Substituting $dz=\lambda\,d\tau/\tau$ cancels the factor $\tau$ in the numerator. With $\tau_i=\tau(z_i)$ and the dimensionless number $M=N_Tk_BTA\lambda$,

$$S_N=4M\int_{\tau_1}^{\tau_2}\frac{d\tau}{1+\omega^2\tau^2}
=\frac{4M}{\omega}\left[\arctan\omega\tau_2-\arctan\omega\tau_1\right],$$

or, since $\omega=2\pi f$,

$$\boxed{S_N(f)=\frac{2M}{\pi f}\left[\arctan(2\pi f\tau_2)-\arctan(2\pi f\tau_1)\right].}$$

This is McWhorter's law with a finite band. If $N_Tk_BT$ is read as the volume density of active traps, $M$ is their mean number within one decay length, that is, per factor $e$ in $\tau$.

**(e) Where is this a $1/f$ spectrum, and how accurately? Find both outer limits, the total variance and the variance within a band.**

**Solution.** For positive argument, $\arctan y=\pi/2-\arctan(1/y)$. Applied to the first term, this gives

$$\frac{fS_N}{M}=1-\frac2\pi\left[\arctan\frac1{\omega\tau_2}+\arctan\omega\tau_1\right].$$

Both arctangents are positive and smaller than their arguments. The shortfall relative to $M/f$ therefore lies between zero and $(2/\pi)[1/(\omega\tau_2)+\omega\tau_1]$. Hence

$$S_N\simeq\frac Mf\qquad\text{for}\qquad \frac1{\tau_2}\ll\omega\ll\frac1{\tau_1}.$$

At either corner, $f=1/(2\pi\tau_2)$ or $f=1/(2\pi\tau_1)$, one arctangent is $\pi/4$ and the other is $\arctan(\tau_1/\tau_2)$. For well-separated times $fS_N$ has then fallen to $M/2$.

Far below the band, $\arctan y\simeq y$ gives a plateau. Far above it, $\arctan y\simeq\pi/2-1/y$ gives a Lorentzian tail:

$$S_N\to4M(\tau_2-\tau_1),\qquad
S_N\to\frac{4M}{\omega^2}\left(\frac1{\tau_1}-\frac1{\tau_2}\right).$$

The slowest traps set the plateau and the fastest set the tail. These cutoffs keep the total variance finite. By part (a) each trap contributes $F(1-F)$, so

$$\int_0^\infty S_N\,df=N_Tk_BTA(z_2-z_1)=M\ln\frac{\tau_2}{\tau_1}.$$

A pure $1/f$ law would diverge logarithmically at both ends. Between $f_a$ and $f_b$, both well inside the corners, the variance is $\int M\,df/f=M\ln(f_b/f_a)$.

**(f) Refer the noise to the gate, first with the trapped charge placed at the channel interface, then at its true depth.**

**Solution.** Spread the charge $-q$ of a trapped electron uniformly over the gate area. To restore the channel charge, the field at the channel must be unchanged, so the extra field must end on the trapped sheet. It has magnitude $q/(\varepsilon A)$, where $\varepsilon$ is the oxide permittivity, and spans the distance $t_{\rm ox}-z$ from gate to sheet. With $C_{\rm ox}=\varepsilon/t_{\rm ox}$ per area, the gate voltage must rise by

$$\delta V=\frac{q(t_{\rm ox}-z)}{\varepsilon A}=\frac{q}{C_{\rm ox}A}\left(1-\frac z{t_{\rm ox}}\right).$$

Setting $z=0$ in this factor gives the in-band interface-charge result

$$S_V=\left(\frac q{C_{\rm ox}A}\right)^2\frac Mf=\frac{q^2N_Tk_BT\lambda}{C_{\rm ox}^2WL\,f}.$$

One power of area survives: the squared voltage step falls as $1/A^2$, while the mean number of traps grows as $A$. At fixed trap density and oxide thickness, a smaller gate is noisier.

For the true depth, the factor $(1-z/t_{\rm ox})^2$ belongs inside the depth integral. Let $s=\ln\omega\tau$, so that $z=z_f+\lambda s$ with

$$z_f=\lambda\ln\frac1{2\pi f\tau_0}.$$

Then $\tau\,dz/(1+\omega^2\tau^2)=\lambda\,ds/(2\omega\cosh s)$. Inside the band the limits of $s$ may be extended to infinity. The normalized weight $1/(\pi\cosh s)$ is even and has variance $\pi^2/4$, so each frequency senses traps near $z_f$, within a few $\lambda$. Averaging the quadratic factor multiplies $S_V$ by

$$\left(1-\frac{z_f}{t_{\rm ox}}\right)^2+\frac{\pi^2\lambda^2}{4t_{\rm ox}^2}.$$

The last term is negligible for $\lambda\ll t_{\rm ox}-z_f$. Since $dz_f/d\ln f=-\lambda$, the logarithm of the first term rises by $2\lambda/(t_{\rm ox}-z_f)$ per unit of $\ln f$. Locally $S_V\propto f^{-\alpha}$ with

$$\alpha\simeq1-\frac{2\lambda}{t_{\rm ox}-z_f}.$$

Higher frequencies sense shallower traps, whose effect on the gate voltage is larger, so the spectrum falls slightly more slowly than $1/f$.

**(g) How far does the spectrum of one device scatter about the mean?**

**Solution.** Here "the spectrum of one device" means that of an infinitely long record, so the scatter comes from its particular traps. The number of traps in a small cell of energy and depth is Poisson-distributed, with variance equal to its mean. If each contributes $S_1$, the cell contributes its mean number times $S_1^2$ to the variance. Thus

$$\operatorname{Var}S_N=16N_TA\int F^2(1-F)^2dE\int\frac{\tau^2\,dz}{(1+\omega^2\tau^2)^2}.$$

Because $F(1-F)\,dE=-k_BT\,dF$, the first integral is $k_BT\int_0^1F(1-F)\,dF=k_BT/6$. Within the band the second becomes, with $u=\omega^2\tau^2$,

$$\lambda\int_0^\infty\frac{\tau\,d\tau}{(1+\omega^2\tau^2)^2}=\frac{\lambda}{2\omega^2}\int_0^\infty\frac{du}{(1+u)^2}=\frac\lambda{2\omega^2}.$$

The variance is therefore $16M/(12\omega^2)=4M/(3\omega^2)$. Dividing by the squared mean $(2\pi M/\omega)^2$ gives

$$\frac{\operatorname{Var}S_N}{\langle S_N\rangle^2}=\frac1{3\pi^2M}.$$

A large gate has large $M$ and a spectrum close to the mean. A small gate may show one or two Lorentzians, and the $1/f$ law then describes the average over many pixels.

**(h) Which results survive if the capture time $\tau_c(z)=\tau_0e^{z/\lambda}$, rather than $\tau$, is independent of energy? What does a thermal capture barrier $E_B$ common to all traps change?**

**Solution.** Now $c=1/\tau_c$. Detailed balance requires $e/c=e^x$, so again $p=F$, but

$$\tau=\frac{p}{c}=p\,\tau_c(z).$$

At fixed $p$ the relation $dz=\lambda\,d\tau/\tau$ still holds, with limits $p\tau_1$ and $p\tau_2$. Since $p(1-p)\,dE=-k_BT\,dp$, the energy integral becomes an average over $p$:

$$S_N=\frac{4M}\omega\int_0^1dp\,[\arctan(\omega p\tau_2)-\arctan(\omega p\tau_1)].$$

Deep in the band the bracket is close to $\pi/2$, except for $p$ of order $1/(\omega\tau_2)$ or less, and $M/f$ returns. On the plateau the bracket is $\omega p(\tau_2-\tau_1)$; the average of $p$ is $1/2$, so the plateau is halved. The Lorentzian tail does not survive. Far above the band, and for $\tau_2\gg\tau_1$, the bracket is close to $\arctan[1/(\omega p\tau_1)]$. Its average over $p$ is approximately $(1+\ln\omega\tau_1)/(\omega\tau_1)$, so the tail of part (e) is multiplied by $1+\ln\omega\tau_1$. The relative scatter of part (g) does survive within the band, because its depth integral is also unchanged at fixed $p$. For the parameters of part (i), numerical averaging gives ratios to the elastic law of 0.9996 at 100 Hz and 0.5000 on the plateau.

Spin degeneracy acts similarly. With $c=2\gamma F$ and $e=\gamma(1-F)$, the total rate is $\gamma(1+F)$, so $\tau$ shifts by at most a factor of two. The ratio $c/e$ doubles, which moves the occupation curve by $k_BT\ln2$ in energy without changing its integrated variance. The in-band level is again $M/f$.

A common barrier multiplies all relaxation times by $e^{E_B/k_BT}$. A given frequency then senses traps shallower by $\lambda E_B/k_BT$. Because the depths are uniform, the in-band number spectrum stays the same, provided the shifted band still contains that frequency. A spread of barriers is not covered by this argument.

**(i) Evaluate the noise for a pixel source follower, and size the neglected effects.** Take these rough typical values for a silicon n-channel device: $W=0.3$ µm, $L=0.6$ µm, 7 nm of SiO₂ with relative permittivity 3.9, $N_T=10^{17}$ cm⁻³eV⁻¹, $\Phi=3.1$ eV, $m^*=0.4\,m_e$, $\tau_0=10^{-10}$ s, depths from 0.3 to 2.3 nm, and 300 K.

**Solution.** The decay length is $\lambda=0.0876$ nm. This takes the full 3.1 eV step as $\Phi$; for electrons in a subband 0.1 eV above the silicon band edge, $\lambda$ and $M$ would be larger by $\sqrt{3.1/3.0}$, about 1.6%. Then

$$\tau_1=10^{-10}e^{0.3/0.08764}\ \text{s}=3.07\ \text{ns},\qquad \tau_2=10^{-10}e^{2.3/0.08764}\ \text{s}=25\ \text{s}.$$

The corners are at 6.4 mHz and 52 MHz: two nanometres of depth span almost ten decades of frequency. With $k_BT=25.85$ meV and $A=1.8\times10^{-9}$ cm²,

$$M=10^{17}\times0.02585\times1.8\times10^{-9}\times8.764\times10^{-9}=0.0408 .$$

An explicit sum over 400 energies and 2000 depths tested the finite-band law at seven frequencies from $10^{-5}$ to $10^{11}$ Hz; the largest relative difference was $5.4\times10^{-6}$. For elastic exchange, the product $fS_N/M$ is 0.996 at 1 Hz and 0.988 at 1 MHz, but 0.099 at 1 mHz, already near the plateau. With the energy-independent capture time of part (h), the three values become 0.975, 0.994 and 0.050.

One electron shifts the gate voltage by $q/(C_{\rm ox}A)=180.4$ µV. With interface charge, at 100 Hz,

$$S_V=\frac{(180.4\ \text{µV})^2\times0.0408}{100\ \text{Hz}}=1.33\times10^{-11}\ \text{V}^2/\text{Hz},$$

or 3.6 µV/√Hz. From 10 Hz to 1 MHz the rms noise is $180.4\sqrt{0.0408\ln10^5}\simeq124$ µV.

*Charge depth.* At 100 Hz the sensed depth is 1.45 nm. The depth factor on $S_V$ is 0.628, which lowers the noise density to 2.9 µV/√Hz, and the local exponent is 0.968. These figures are for elastic exchange. With the energy-independent capture time of part (h), $\tau=p\tau_c$ and the average of $-\ln p$ over $p$ is 1, so the sensed traps lie deeper by $\lambda$ on average, near 1.54 nm; the depth factor is then 0.609 and the noise density 2.8 µV/√Hz.

*Device scatter.* The total number variance is 0.93, equivalent to fewer than four traps at their maximum variance of 1/4. Part (g) gives a standard deviation of 0.91 of the mean spectrum. A test with 40,000 random devices, their traps drawn within 0.3 eV of $E_F$, gave 0.90. At 100 Hz the median device has 0.74 of the mean spectrum. The exponent measured between 100 and 200 Hz runs from 0.27 at the 10th percentile to 1.73 at the 90th. A single pixel can therefore depart strongly from $1/f$ although the mean follows it.

*Mobility.* A filled trap may also scatter carriers. Let trapped charge $Q$ per area add $\alpha_sQ$ to the inverse mobility $1/\mu$. The relative current loss is then $(g_m/I)Q/C_{\rm ox}+\alpha_s\mu Q$ for interface charge, where $I$ is the current and $g_m$ the transconductance. This multiplies the equivalent gate voltage by $1+\alpha_s\mu C_{\rm ox}I/g_m$. For a square-law transistor $I/g_m$ is half the overdrive. Rough values $\alpha_s=10^4$ V s/C, $\mu=300$ cm²/Vs and 0.3 V overdrive give $(1+0.222)^2=1.49$ on $S_V$. At the sensed depth the electrostatic term is 0.792 instead of 1. If $\alpha_s$ is kept fixed, the combined factor is $(0.792+0.222)^2\simeq1.03$. This near-cancellation belongs to these particular numbers.

*Oxide field.* The channel charge at 0.3 V overdrive accounts for an oxide field of only $0.3\ \text{V}/7\ \text{nm}\simeq0.43$ MV/cm near the source; depletion charge in the silicon adds to it. An assumed total of 1.5 MV/cm lowers the barrier with depth and lengthens the local $\lambda$. Since $dz/d\ln\tau$ is this local length, the level at 100 Hz rises by a factor of 1.04. The field is about 0.15 of a rough breakdown field of 10 MV/cm.

*Smaller or conditional effects.* If the traps filled a window of only ±0.1 eV, the energy sum would keep 0.96 of $k_BT$. At 330 K the explicit factor $T$ raises $S_V$ by 10%, other parameters held fixed. A common 0.2 eV capture barrier moves the sensed depth by 0.68 nm and leaves the 100 Hz number spectrum at 0.997 of its former value. For equal prefactors and a flat barrier, the deepest trap exchanges electrons with the gate $e^{-(t_{\rm ox}-2z_2)/\lambda}=1.3\times10^{-12}$ times as fast as with the channel.

**Comparison with real pixels.** The geometry and oxide thickness are plausible for a small source follower, but the trap density is an assumed value that depends on the process. Ten times fewer traps would reduce the interface-charge noise density at 100 Hz by $\sqrt{10}$, to about 1.2 µV/√Hz, and increase the relative scatter by the same factor. The 124 µV figure is not a pixel's read noise: sensors commonly subtract two closely spaced samples, which suppresses slow fluctuations, and that operation is not included here. Purely elastic exchange is also insufficient for this silicon channel. At 0.3 V overdrive it holds about $C_{\rm ox}(0.3\ \text{V})/q=9\times10^{11}$ electrons per cm² near the source, and fewer towards the drain in saturation. If all of them were in the lowest subband, with density of states $D\simeq1.6\times10^{14}$ cm⁻²eV⁻¹, the relation $n=Dk_BT\ln(1+e^{-\eta})$ would place that subband $\eta k_BT\simeq1.4k_BT$ above $E_F$. Electrons in higher subbands leave fewer in the lowest one, so it lies higher still. Traps below the subband have no channel states at their own energy, and the elastic energy integral would keep at most about $1/(1+e^{1.4})\simeq0.2$ of $k_BT$. The full level $M/f$ used here therefore relies on inelastic exchange, as in part (h) with an energy-independent capture time. Real oxide traps can exchange electrons inelastically, since capture can involve lattice relaxation and thermal activation. The common barrier above measures one form of this; a broad distribution of barriers could change the relation between depth and frequency by an amount not calculated here. Nor does the model treat uneven current flow, which can make one trap's voltage step differ from the uniform-sheet value. The remaining values are listed in the numerical output.

## Numbers as computed

```
temperature: 300 K; kT: 25.85 meV
gate width, length: 0.3, 0.6 um
oxide thickness: 7.0 nm; relative permittivity: 3.9
trap density: 1.0e+17 cm^-3 eV^-1
barrier: 3.1 eV; mass ratio: 0.4
tau0: 1.0e-10 s; depths: 0.3 to 2.3 nm
decay length lambda: 0.08764 nm
lambda of finite-difference state: 0.09058 nm
  formula at that state's barrier: 0.09059 nm
tau1: 3.066e-09 s; tau2: 2.495e+01 s
lower corner: 6.380e-03 Hz; upper corner: 5.191e+07 Hz
oxide capacitance: 0.4933 uF/cm^2
gate capacitance: 0.8879 fF
gate-voltage step per electron: 180.44 uV
M: 0.04078 (dimensionless)
total number variance: 0.9307 (dimensionless)
largest relative gap, trap sum vs law: 5.4e-06
f = 1.000e-03 Hz: f S_N/M = 0.09898, S_V = 1.314e-07 V^2/Hz
f = 6.380e-03 Hz: f S_N/M = 0.50000, S_V = 1.041e-07 V^2/Hz
f = 1.000e+00 Hz: f S_N/M = 0.99594, S_V = 1.322e-09 V^2/Hz
f = 1.000e+02 Hz: f S_N/M = 0.99996, S_V = 1.328e-11 V^2/Hz
f = 1.000e+04 Hz: f S_N/M = 0.99988, S_V = 1.328e-13 V^2/Hz
f = 1.000e+06 Hz: f S_N/M = 0.98774, S_V = 1.312e-15 V^2/Hz
f = 5.191e+07 Hz: f S_N/M = 0.50000, S_V = 1.279e-17 V^2/Hz
noise density at 100 Hz: 3.644 uV/sqrt(Hz)
rms noise 10 Hz to 1e+06 Hz: 123.57 uV
depth probed at 100 Hz: 1.453 nm
charge-depth factor on S_V at 100 Hz: 0.6283
  noise density with it: 2.888 uV/sqrt(Hz)
  frequency exponent with it: 0.9684
device spread of S_N, formula: 0.9100 of mean
device spread of S_N, random devices: 0.9032 of mean
median device: 0.736 of mean
device exponent, 10th to 90th percentile: 0.27 to 1.73
oxide field: 1.5 MV/cm; tilt factor: 1.0378
field / rough breakdown field of 10 MV/cm: 0.15
scattering coefficient: 1e+04 V s/C; mobility: 300 cm^2/Vs
overdrive: 0.3 V; mobility factor: 1.493
window +-0.1 eV keeps: 0.9591 of kT
capture barrier 0.2 eV: depth shift 0.678 nm, level factor 0.9972
tau = p tau_c: in-band ratio 0.9996, plateau ratio 0.5000
level factor at 330 K (from kT): 1.100
gate/channel exchange rate, deepest trap: 1.3e-12
```
